**Si–H stretches of a singly substituted H8Si8O12 cage**

Replacing one hydrogen by a symmetry-preserving axial group leaves seven Si–H stretches that span 3A1+2E in C3v, so five levels are infrared allowed. Here `nu0` is the local wavenumber, `a`, `b`, `c` are the couplings along the cube edge, face diagonal and body diagonal, `x` is an eigenvalue of the coupling matrix, and `I` is the intensity relative to one isolated bond. The program builds the symmetry group from explicit matrices and asserts the count, also for random force and dipole matrices averaged over the group. For random couplings it asserts that removing one oscillator gives five frequencies, one of them an E pair with zero intensity, and that the closed formulas agree with direct diagonalisation. A 28-atom spring model with one deuterium, illustrative rather than a computed force field, is asserted to give the same pattern of three single and two double levels. In the worked example the shifted bonds light the weak E pair, while the lowest A1 line happens to cancel for the chosen numbers. The output also shows that, for Lorentzian lines, the number of visible maxima falls from four to one as the line width grows from 1 to 10 cm^-1.

## Check in Python

```python
"""Si-H stretches of the cubic cage H8Si8O12 before and after one axial substitution.
Result under test: the seven remaining stretches span 3A1+2E of C3v, giving five
infrared-allowed frequencies; if the substituent only removes one oscillator, one
E pair (descended from T2g) has zero intensity in the equal-bond-dipole model.
Symbols: nu0 local wavenumber; a, b, c couplings along cube edge, face diagonal and
body diagonal; x eigenvalue of the coupling matrix, nu^2 = nu0^2 + 2 nu0 x.
Sites: P edge neighbours of the substituted corner, Q face-diagonal, R opposite.
Intensity: squared dipole derivative, one isolated Si-H bond = 1."""
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.signal import find_peaks

rng = np.random.default_rng(7)
corners = np.array(list(itertools.product((1, -1), repeat=3)))
bond_dirs = corners / np.sqrt(3)
separation = (corners[:, None, :] != corners[None, :, :]).sum(axis=2)
site_class = separation[0, 1:]          # 1 = P, 2 = Q, 3 = R


def group_levels(values, strengths):
    """Merge degenerate eigenvalues; return value, degeneracy, summed intensity."""
    tol = 1e-7 * np.max(np.abs(values))
    order = np.argsort(values)
    out = []
    for v, s in zip(values[order], strengths[order]):
        if out and abs(v - out[-1][0]) < tol:
            out[-1][1] += 1
            out[-1][2] += s
        else:
            out.append([v, 1, s])
    return [tuple(row) for row in out]


def levels(matrix, dipole):
    values, modes = np.linalg.eigh(matrix)
    return group_levels(values, ((dipole @ modes) ** 2).sum(axis=0))


def coupling_matrix(a, b, c):
    return np.array([0.0, a, b, c])[separation]


def parent_levels(a, b, c):
    return {"A1g": 3*a + 3*b + c, "T1u": a - b - c,
            "T2g": -a - b + c, "A2u": -3*a + 3*b - c}


# ---- symmetry group from explicit matrices ----
group = []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product((1, -1), repeat=3):
        rot = np.zeros((3, 3))
        rot[range(3), perm] = signs
        group.append(rot)


def site_permutation(rot):
    images = corners @ rot.T
    return (corners[:, None, :] == images[None, :, :]).all(axis=2).astype(float)


perms = [site_permutation(r) for r in group]
chi8 = np.array([p.trace() for p in perms])
chi_vec = np.array([r.trace() for r in group])
chi_xyz = np.array([np.prod(r.sum(axis=1)) for r in group])   # xyz spans A2u
n_parent = [np.mean(chi8 * f) for f in (1, chi_vec, chi_vec*chi_xyz, chi_xyz)]
assert len(group) == 48 and np.allclose(n_parent, 1)
assert np.isclose(np.mean(chi8**2), 4)
keep = [i for i, p in enumerate(perms) if p[0, 0] == 1]
sub_rots = [group[i] for i in keep]
sub_perms = [perms[i] for i in keep]
chi7 = np.array([p[1:, 1:].trace() for p in sub_perms])
sub_vec = np.array([r.trace() for r in sub_rots])
sub_det = np.array([np.linalg.det(r) for r in sub_rots])
n_a1, n_a2, n_e = (np.mean(chi7), np.mean(chi7*sub_det), np.mean(chi7*(sub_vec - 1)))
assert len(keep) == 6 and np.allclose([n_a1, n_a2, n_e], [3, 0, 2])

# ---- most general force and dipole matrices allowed by each symmetry ----
for _ in range(20):
    raw = rng.normal(size=(8, 8))
    raw = raw + raw.T
    raw_dip = rng.normal(size=(3, 8))
    full = sum(p @ raw @ p.T for p in perms) / 48
    full_dip = sum(r @ raw_dip @ p.T for r, p in zip(group, perms)) / 48
    lev = levels(full, full_dip)
    assert sorted(l[1] for l in lev) == [1, 1, 3, 3]
    assert sum(l[2] > 1e-18 for l in lev) == 1
    low = sum(p @ raw @ p.T for p in sub_perms) / 6
    low_dip = sum(r @ raw_dip @ p.T for r, p in zip(sub_rots, sub_perms)) / 6
    lev = levels(low[1:, 1:], low_dip[:, 1:])
    assert sorted(l[1] for l in lev) == [1, 1, 1, 2, 2]
    assert all(l[2] > 1e-18 for l in lev)

# ---- pure removal of one oscillator, random couplings ----
weights = np.array([1, 3, 3, 1]) / 8


def removal_a1(a, b, c):
    """A1 roots and intensities from the parent levels alone."""
    par = parent_levels(a, b, c)
    x_par = np.array(list(par.values()))
    edges = np.sort(x_par)
    found = []
    for lo, hi in zip(edges[:-1], edges[1:]):
        eps = 1e-10 * (hi - lo)
        root = brentq(lambda x: np.sum(weights / (x_par - x)), lo + eps, hi - eps,
                      xtol=1e-13)
        strength = (par["T1u"] - root)**-2 / np.sum(weights / (x_par - root)**2)
        found.append((root, strength))
    return found


tested = 0
while tested < 100:
    abc = rng.uniform(-5, 5, size=3)
    par = parent_levels(*abc)
    if np.min(np.diff(np.sort(list(par.values())))) < 0.3:
        continue
    tested += 1
    cmat = coupling_matrix(*abc)
    lev8 = levels(cmat, bond_dirs.T)
    assert np.allclose([l[0] for l in lev8], np.sort(list(par.values())))
    lev = levels(cmat[1:, 1:], bond_dirs[1:].T)
    assert len(lev) == 5
    pairs = {round(l[0], 7): l[2] for l in lev if l[1] == 2}
    assert np.isclose(pairs[min(pairs, key=lambda v: abs(v - par["T1u"]))], 16/3)
    assert min(abs(v - par["T1u"]) for v in pairs) < 1e-6
    assert min(abs(v - par["T2g"]) for v in pairs) < 1e-6
    assert sum(l[2] < 1e-18 for l in lev) == 1
    singles = [(l[0], l[2]) for l in lev if l[1] == 1]
    assert np.allclose(singles, removal_a1(*abc), atol=1e-7)
merged = levels(coupling_matrix(3, 1, 3)[1:, 1:], bond_dirs[1:].T)
assert len(merged) == 3

# ---- unequal bonds: closed form for the E pairs against the 7x7 problem ----


def perturbed(a, b, c, shifts, moments=(1, 1, 1)):
    mat = coupling_matrix(a, b, c)[1:, 1:] + np.diag(np.array(shifts)[site_class - 1])
    dip = (bond_dirs[1:] * np.array(moments)[site_class - 1][:, None]).T
    return mat, dip


def e_pairs(a, b, c, shifts, moments=(1, 1, 1)):
    diff, g = shifts[0] - shifts[1], c - a
    s = np.hypot(g, diff / 2)
    m_p, m_q = moments[:2]
    return [((shifts[0] + shifts[1])/2 - b + sg*s,
             4/3*(m_p**2*(1 + sg*diff/(2*s)) + m_q**2*(1 - sg*diff/(2*s))
                  - sg*2*m_p*m_q*g/s)) for sg in (-1, 1)]


for _ in range(50):
    abc, sh, mo = rng.uniform(-5, 5, 3), rng.uniform(-5, 5, 3), rng.uniform(0.7, 1.3, 3)
    lev = levels(*perturbed(*abc, sh, mo))
    numeric = [(l[0], l[2]) for l in lev if l[1] == 2]
    assert np.allclose(numeric, e_pairs(*abc, sh, mo), atol=1e-7)
    total = np.sum(mo[site_class - 1]**2)
    assert np.isclose(sum(l[2] for l in lev), total)

# ---- Cartesian spring model of all 28 atoms (lengths in angstrom, springs in N/m) ----
half_edge, r_sio, r_sih = 1.55, 1.62, 1.46
si = half_edge * corners
hyd = si + r_sih * bond_dirs
bulge = half_edge + np.sqrt(r_sio**2 - half_edge**2) / np.sqrt(2)
oxy = np.array([v for v in itertools.product((-1, 0, 1), repeat=3)
                if np.count_nonzero(v) == 2]) * bulge
pos = np.vstack([hyd, si, oxy])
kind = ["H"]*8 + ["Si"]*8 + ["O"]*12
springs = {("H", "Si"): (1.6, 280), ("Si", "O"): (1.7, 480), ("H", "O"): (2.6, 10),
           ("O", "O"): (2.8, 40), ("Si", "Si"): (3.2, 20), ("H", "H"): (5.0, 3)}
hess = np.zeros((84, 84))
for i, j in itertools.combinations(range(28), 2):
    reach, k = springs[(kind[i], kind[j])]
    d = pos[i] - pos[j]
    dist = np.linalg.norm(d)
    if dist < reach:
        block = k * np.outer(d, d) / dist**2
        si_, sj_ = slice(3*i, 3*i + 3), slice(3*j, 3*j + 3)
        hess[si_, si_] += block
        hess[sj_, sj_] += block
        hess[si_, sj_] -= block
        hess[sj_, si_] -= block
mass = np.array([{"H": 1.008, "Si": 28.0, "O": 16.0}[t] for t in kind])
charge = np.array([{"H": -0.2, "Si": 1.7, "O": -1.0}[t] for t in kind])


def cage_modes(masses, count):
    root_m = np.repeat(np.sqrt(masses), 3)
    lam, modes = np.linalg.eigh(hess / np.outer(root_m, root_m))
    wn = np.sqrt(np.abs(lam) / const.atomic_mass) / (2*np.pi*const.c*100)
    dip = np.kron(charge, np.eye(3)) / root_m
    strength = ((dip @ modes)**2).sum(axis=0)
    oxygen = (modes[48:, -count:]**2).sum(axis=0).max()
    return group_levels(wn[-count:], strength[-count:]), wn[-count - 1], oxygen


cage_h, below_h, _ = cage_modes(mass, 8)
assert sorted(l[1] for l in cage_h) == [1, 1, 3, 3] and below_h < cage_h[0][0] - 300
assert sum(l[2] > 1e-14 for l in cage_h) == 1
mass_d = mass.copy()
mass_d[0] = 2.014
cage_d, below_d, oxygen_share = cage_modes(mass_d, 7)
assert sorted(l[1] for l in cage_d) == [1, 1, 1, 2, 2]
assert all(l[2] > 1e-14 for l in cage_d) and below_d < cage_d[0][0] - 300

# ---- worked example, wavenumbers in cm^-1 ----
nu0, a, b, c = 2250.0, 5.0, 2.0, 1.0
shifts = (4.0, 1.0, 0.0)


def wavenumber(x):
    return np.sqrt(nu0**2 + 2*nu0*np.asarray(x))


print(f"C3v count: A1 {n_a1:.0f}, A2 {n_a2:.0f}, E {n_e:.0f}")
print(f"local wavenumber nu0 = {nu0:.0f} cm^-1")
print(f"couplings a, b, c = {a:.0f}, {b:.0f}, {c:.0f} cm^-1")
print(f"local shifts P, Q, R = {shifts[0]:.0f}, {shifts[1]:.0f}, {shifts[2]:.0f} cm^-1")
parent = levels(coupling_matrix(a, b, c), bond_dirs.T)
names = sorted(parent_levels(a, b, c).items(), key=lambda kv: kv[1])
for (name, _), (x, deg, inten) in zip(names, parent):
    print(f"parent {name}: x {x:.2f}, nu {wavenumber(x):.2f} cm^-1, I {inten:.3f}")
removed = levels(*perturbed(a, b, c, (0, 0, 0)))
final = levels(*perturbed(a, b, c, shifts))
assert len(removed) == len(final) == 5
for title, lev in (("removal", removed), ("perturbed", final)):
    for x, deg, inten in lev:
        label = "E " if deg == 2 else "A1"
        print(f"{title} {label}: x {x:.2f}, nu {wavenumber(x):.2f} cm^-1, I {inten:.3f}")
print(f"total intensity parent, perturbed = {sum(l[2] for l in parent):.3f}, "
      f"{sum(l[2] for l in final):.3f}")
split = np.hypot(c - a, (shifts[0] - shifts[1])/2)
print(f"g = {c - a:.0f}, D = {shifts[0] - shifts[1]:.0f}, s = {split:.3f} cm^-1")
nu_final = wavenumber([l[0] for l in final])
span = nu_final[-1] - nu_final[0]
span_mev = span*100*const.h*const.c/const.e*1e3
print(f"span of five lines = {span:.2f} cm^-1 = {span_mev:.2f} meV")
print(f"smallest gap = {np.diff(nu_final).min():.2f} cm^-1")
print(f"a = c = 3, b = 1 cm^-1, removal: {len(merged)} frequencies")

# scale of the couplings from interacting bond dipoles at the bond midpoints
z_eff = 0.5
mid = (si + hyd) / 2 * 1e-10
mu_sih = 1.008*28/(1.008 + 28) * const.atomic_mass
omega0 = 2*np.pi*const.c*100*nu0
estimate = []
for n in (1, 2, 3):
    j = int(np.where(separation[0] == n)[0][0])
    d = mid[j] - mid[0]
    r = np.linalg.norm(d)
    angular = bond_dirs[0] @ bond_dirs[j] - 3*(bond_dirs[0] @ d)*(bond_dirs[j] @ d)/r**2
    force = (z_eff*const.e)**2/(4*np.pi*const.epsilon_0*r**3)*angular
    estimate.append(force/(2*mu_sih*omega0)/(2*np.pi*const.c*100))
print(f"dipole estimate, charge {z_eff} e: a, b, c = "
      + ", ".join(f"{v:.2f}" for v in estimate) + " cm^-1")

# ---- sizes of neglected effects ----
grid = np.arange(2150, 2350, 0.02)
for width in (1.0, 4.0, 10.0):
    curve = sum(l[2]*(width/2)**2/((grid - v)**2 + (width/2)**2)
                for l, v in zip(final, nu_final))
    print(f"Lorentzian line width {width:.0f} cm^-1: {len(find_peaks(curve)[0])} maxima")
iso_shift = nu0*(np.sqrt((1/1.008 + 1/29)/(1/1.008 + 1/28)) - 1)
iso_mat, iso_dip = perturbed(a, b, c, shifts)
p_site = int(np.where(site_class == 1)[0][0])
iso_mat[p_site, p_site] += iso_shift
iso_levels = levels(iso_mat, iso_dip)
assert len(iso_levels) == 7
plain = np.linalg.eigvalsh(perturbed(a, b, c, shifts)[0])
iso_x = np.linalg.eigvalsh(iso_mat)
pair_split = max(iso_x[i+1] - iso_x[i] for i in range(6) if plain[i+1] - plain[i] < 1e-8)
abundance = 0.92
print(f"29Si local shift (diatomic estimate) = {iso_shift:.2f} cm^-1")
print(f"one 29Si on P: {len(iso_levels)} lines, largest E split {pair_split:.2f} cm^-1")
print(f"28Si abundance (rough) = {abundance:.2f}")
print(f"cages with a heavier Si on the 7 sites = {1 - abundance**7:.2f}")
for m_p in (0.9, 1.1):
    weak = [l[2] for l in levels(*perturbed(a, b, c, shifts, (m_p, 1, 1))) if l[1] == 2][0]
    print(f"weak E pair, couplings held fixed, P moment x {m_p}: I {weak:.3f}")
nu_sub = 1650.0
eight = 2*nu0*coupling_matrix(a, b, c)
eight[1:, 1:] += 2*nu0*np.diag(np.array(shifts)[site_class - 1]) + nu0**2*np.eye(7)
eight[0, 0] = nu_sub**2
drift = np.max(np.abs(np.sqrt(np.linalg.eigvalsh(eight)[1:]) - wavenumber(plain)))
print(f"substituent stretch at {nu_sub:.0f} cm^-1: largest shift {drift:.3f} cm^-1")
for temp in (300, 673):
    boltz = np.exp(-const.h*const.c*100*nu0/(const.k*temp))
    print(f"Boltzmann factor of one quantum at {temp} K = {boltz:.1e}")
print("spring cage with one D (illustrative), I relative to strongest:")
strongest = max(l[2] for l in cage_d)
for v, deg, inten in cage_d:
    print(f"  nu {v:.2f} cm^-1, degeneracy {deg}, I {inten/strongest:.1e}")
print(f"largest O share of kinetic energy = {oxygen_share:.1e}")
print("finished without a failed check")
```

Running it gives:

```
C3v count: A1 3, A2 0, E 2
local wavenumber nu0 = 2250 cm^-1
couplings a, b, c = 5, 2, 1 cm^-1
local shifts P, Q, R = 4, 1, 0 cm^-1
parent A2u: x -10.00, nu 2239.98 cm^-1, I 0.000
parent T2g: x -6.00, nu 2243.99 cm^-1, I 0.000
parent T1u: x 2.00, nu 2252.00 cm^-1, I 8.000
parent A1g: x 22.00, nu 2271.89 cm^-1, I 0.000
removal A1: x -9.19, nu 2240.79 cm^-1, I 0.034
removal E : x -6.00, nu 2243.99 cm^-1, I 0.000
removal A1: x -1.79, nu 2248.21 cm^-1, I 1.412
removal E : x 2.00, nu 2252.00 cm^-1, I 5.333
removal A1: x 18.98, nu 2268.90 cm^-1, I 0.220
perturbed A1: x -8.00, nu 2241.99 cm^-1, I 0.000
perturbed E : x -3.77, nu 2246.22 cm^-1, I 0.170
perturbed A1: x 0.00, nu 2250.00 cm^-1, I 1.524
perturbed E : x 4.77, nu 2254.77 cm^-1, I 5.164
perturbed A1: x 21.00, nu 2270.90 cm^-1, I 0.143
total intensity parent, perturbed = 8.000, 7.000
g = -4, D = 3, s = 4.272 cm^-1
span of five lines = 28.92 cm^-1 = 3.59 meV
smallest gap = 3.78 cm^-1
a = c = 3, b = 1 cm^-1, removal: 3 frequencies
dipole estimate, charge 0.5 e: a, b, c = 4.86, 2.15, 1.40 cm^-1
Lorentzian line width 1 cm^-1: 4 maxima
Lorentzian line width 4 cm^-1: 3 maxima
Lorentzian line width 10 cm^-1: 1 maxima
29Si local shift (diatomic estimate) = -1.35 cm^-1
one 29Si on P: 7 lines, largest E split 0.56 cm^-1
28Si abundance (rough) = 0.92
cages with a heavier Si on the 7 sites = 0.44
weak E pair, couplings held fixed, P moment x 0.9: I 0.255
weak E pair, couplings held fixed, P moment x 1.1: I 0.102
substituent stretch at 1650 cm^-1: largest shift 0.127 cm^-1
Boltzmann factor of one quantum at 300 K = 2.1e-05
Boltzmann factor of one quantum at 673 K = 8.1e-03
spring cage with one D (illustrative), I relative to strongest:
  nu 2279.66 cm^-1, degeneracy 1, I 1.2e-02
  nu 2285.65 cm^-1, degeneracy 2, I 5.0e-06
  nu 2289.27 cm^-1, degeneracy 1, I 2.4e-01
  nu 2292.84 cm^-1, degeneracy 2, I 1.0e+00
  nu 2298.68 cm^-1, degeneracy 1, I 5.8e-02
largest O share of kinetic energy = 5.5e-05
finished without a failed check
```
